# Saddle lowering by a narrow low-barrier strip in a Schottky contact, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. The saddle and its height

In a model contact on 4H-SiC, a long strip 4 nm wide has a barrier 0.50 eV below that of its surroundings. At zero bias an electron leaving through the strip gains only 0.134 eV from this deficit. At 100 V reverse bias, with the strip unchanged, it gains 0.366 eV. The field at the contact has meanwhile risen by a factor of 8.5, but the gain by only 2.7. Two things need explaining: why most of the deficit is lost, and why the field recovers it so slowly.

The short answer is that the highest point on the way out does not lie at the metal. It lies several nanometres inside the semiconductor, where the surrounding high barrier has already closed over the strip. A stronger field pulls this point towards the metal, where more of the deficit survives.

### The boundary-value problem

Let the metal occupy $z<0$ and an n-type semiconductor $z>0$. The strip runs along $y$, has width $L$, and covers $|x|<L/2$. Let $U(x,z)$ be the energy of the conduction-band edge, measured from the metal Fermi level. At the interface

$$
U(x,0)=\begin{cases}\Phi_0-\Delta, & |x|<L/2,\\ \Phi_0, & |x|>L/2,\end{cases}
$$

with $\Delta>0$. Local interface dipoles set these values, which are taken to be independent of bias. The strip is infinitely long for now, and its edges are sharp.

The depleted semiconductor contains fixed positive donors of density $N$ and, in this model, no mobile charge. The electrostatic potential $\varphi$ obeys $\nabla^2\varphi=-qN/\varepsilon$, where $q>0$ is the elementary charge and $\varepsilon$ the permittivity. An electron has energy $-q\varphi$ plus a constant, so

$$
\nabla^2U=\frac{q^2N}{\varepsilon}.
$$

Split the energy as $U=U_0(z)+u(x,z)$, where $U_0$ belongs to a contact without the strip. The donors are the same in both cases. Subtracting the two Poisson equations therefore removes them:

$$
\frac{\partial^2u}{\partial x^2}+\frac{\partial^2u}{\partial z^2}=0 .
$$

The boundary values of $u$ are $-\Delta$ on the strip and zero on the rest of the interface. Far away $u$ tends to zero.

Close to the metal, at depths much smaller than the depletion width $W$, the background is a straight line,

$$
U_0(z)=\Phi_0-Fz,\qquad F>0 .
$$

Here $F$ is the force that drives electrons into the semiconductor. It is an energy per length: a field of 1 MV/cm corresponds to $F=0.1$ eV/nm. The image force is left out at this stage, so the background barrier has its top at $z=0$, with height $\Phi_0$.

### The potential of the strip

The function $\arctan(a/z)$, with $a=x-x_0$, solves Laplace's equation for $z>0$. Its first derivatives are

$$
\frac{\partial}{\partial x}\arctan\frac az=\frac{z}{a^2+z^2},\qquad
\frac{\partial}{\partial z}\arctan\frac az=-\frac{a}{a^2+z^2},
$$

and differentiating once more gives

$$
\frac{\partial^2}{\partial x^2}\arctan\frac az=-\frac{2az}{(a^2+z^2)^2},\qquad
\frac{\partial^2}{\partial z^2}\arctan\frac az=+\frac{2az}{(a^2+z^2)^2}.
$$

These add to zero. Now take one such function for each edge of the strip:

$$
u(x,z)=-\frac{\Delta}{\pi}\left[\arctan\frac{x+L/2}{z}-\arctan\frac{x-L/2}{z}\right].
$$

As $z\to0^+$ with $|x|<L/2$, the first term in the bracket tends to $\pi/2$ and the second to $-\pi/2$. Their difference is $\pi$, so $u\to-\Delta$. Outside the strip both terms tend to the same value and $u\to0$. The bracket is the angle that the strip subtends at the point $(x,z)$, so it vanishes at large distance. All the conditions are met.

No other bounded solution exists. Suppose that $d$ is the difference of two of them. It is harmonic, vanishes at infinity, and is zero on the interface except perhaps at the two edge points. Let $r_1$ and $r_2$ be the distances from these points. In a half-disc of radius $R>L/2$ centred on the strip, the function

$$
m_R+\eta\ln\frac{2R}{r_1}+\eta\ln\frac{2R}{r_2},\qquad \eta>0,
$$

is harmonic, where $m_R$ is the largest value of $|d|$ on the arc. Both logarithms are positive, and they grow without limit at the edges. The function therefore exceeds $|d|$ near the edges and is at least $|d|$ on the remaining boundary. By the maximum principle it bounds $|d|$ inside too. Letting $\eta\to0$ and then $R\to\infty$ gives $d=0$.

The loss of the deficit now has a geometrical reading. An electron at depth $z$ feels the fraction of $\Delta$ given by the subtended angle divided by $\pi$. At the metal this fraction is one. At depths much larger than $L$ the angle above the strip centre is about $L/z$, and the fraction is about $L/(\pi z)$.

### The highest point on the axis

On the axis $x=0$ the two arctangents are equal and opposite, so

$$
U(0,z)=\Phi_0-Fz-\frac{2\Delta}{\pi}\arctan\frac{L}{2z}.
$$

For the derivative, the chain rule gives

$$
\frac{d}{dz}\arctan\frac{L}{2z}
=\frac{1}{1+L^2/(4z^2)}\left(-\frac{L}{2z^2}\right)
=-\frac{L/2}{z^2+L^2/4}.
$$

Multiplication by $-2\Delta/\pi$ turns the sign round:

$$
\frac{dU(0,z)}{dz}=-F+\frac{\Delta L}{\pi}\,\frac{1}{z^2+L^2/4}.
$$

The first term is the background pull into the semiconductor. The second is the rise of the band as the influence of the strip fades. This second term falls steadily with $z$, from $4\Delta/(\pi L)$ at the metal to zero far inside. The derivative therefore changes sign once if $F<4\Delta/(\pi L)$, and otherwise not at all. Define

$$
g=\frac{\pi FL}{4\Delta}.
$$

For $g<1$ there is one stationary point. The slope is positive before it and negative after it, so it is a maximum along the axis. Setting the derivative to zero gives

$$
z_*^2+\frac{L^2}{4}=\frac{\Delta L}{\pi F},
\qquad
z_*=\sqrt{\frac{\Delta L}{\pi F}-\frac{L^2}{4}} .
$$

The definition of $g$ implies $\Delta L/(\pi F)=L^2/(4g)$, so the same depth can be written

$$
z_*=\frac L2\sqrt{\frac{1-g}{g}} .
$$

### Why this point decides the escape

A maximum along one line does not by itself control a two-dimensional escape. The variation across the strip is also needed:

$$
\frac{\partial u}{\partial x}=-\frac{\Delta z}{\pi}\left[\frac{1}{(x+L/2)^2+z^2}-\frac{1}{(x-L/2)^2+z^2}\right].
$$

For $x>0$ the first denominator is the larger one. The bracket is then negative and the derivative positive. Since $u$ is even in $x$, the energy at any fixed depth $z>0$ is lowest on the axis.

Every path from the metal into the bulk must cross the plane $z=z_*$. It does so at an energy of at least $U(0,z_*)$. The path along the axis has this energy as its highest value. No path can do better, so $U(0,z_*)$ is the lowest energy at which a classical electron can escape.

The point is a saddle. Differentiating the axial slope once more gives

$$
\frac{d^2U(0,z)}{dz^2}=-\frac{\Delta L}{\pi}\,\frac{2z}{(z^2+L^2/4)^2}.
$$

At $z_*$ the bracket $z^2+L^2/4$ equals $\Delta L/(\pi F)$. Hence

$$
\left.\frac{\partial^2U}{\partial z^2}\right|_*=-K,\qquad
K=\frac{2\pi z_*F^2}{\Delta L}.
$$

The linear background has no curvature, and $u$ obeys Laplace's equation, so the curvature across the strip is $+K$. The mixed derivative vanishes on the axis by symmetry. The pass is as strongly curved upwards across the strip as it is downwards along the way out.

### The lowering

Define the saddle lowering as $\delta=\Phi_0-U(0,z_*)$. Then

$$
\delta=Fz_*+\frac{2\Delta}{\pi}\arctan\frac{L}{2z_*}.
$$

Both terms are positive. The first is the energy gained from the background field on the way to the saddle. The second is what remains there of the deficit. To express them through $g$, use $F=4\Delta g/(\pi L)$:

$$
Fz_*=\frac{4\Delta g}{\pi L}\,\frac L2\sqrt{\frac{1-g}{g}}
=\frac{2\Delta}{\pi}\sqrt{g(1-g)} .
$$

In the second term $L/(2z_*)=\sqrt{g/(1-g)}$. This is the tangent of an angle whose sine is $\sqrt g$ and whose cosine is $\sqrt{1-g}$, so the arctangent equals $\arcsin\sqrt g$. Therefore

$$
\boxed{\;\delta=\frac{2\Delta}{\pi}\left[\sqrt{g(1-g)}+\arcsin\sqrt g\right],\qquad 0<g<1.\;}
$$

This was tested at $g=0.01$, $0.1$, $0.5$ and $0.9$. For each value the strip potential was obtained by numerical integration over the strip, and the axial energy was maximized numerically. The lowering agreed with the formula to within one part in $10^8$.

### The square-root law

For small $g$ the two functions have the series

$$
\sqrt{g(1-g)}=\sqrt g\left(1-\frac g2-\frac{g^2}{8}-\dots\right),
$$

$$
\arcsin\sqrt g=\sqrt g\left(1+\frac g6+\frac{3g^2}{40}+\dots\right).
$$

Their sum is $\sqrt g\,(2-g/3-g^2/20-\dots)$, and so

$$
\delta=\frac{4\Delta}{\pi}\sqrt g\left(1-\frac g6-\frac{g^2}{40}-\dots\right).
$$

Taking the prefactor under the root gives

$$
\frac{4\Delta}{\pi}\sqrt{\frac{\pi FL}{4\Delta}}
=\sqrt{\frac{16\Delta^2}{\pi^2}\,\frac{\pi FL}{4\Delta}}
=2\sqrt{\frac{\Delta LF}{\pi}} .
$$

The law for a narrow strip is therefore

$$
\boxed{\;\delta\simeq2\sqrt{\frac{\Delta LF}{\pi}},\qquad
z_*\simeq z_0=\sqrt{\frac{\Delta L}{\pi F}},\qquad g\ll1.\;}
$$

Since $g=(L/2z_0)^2$, "narrow" means that half the strip width is small compared with the depth of the saddle. A strip of given width can be narrow at low field and wide at high field.

The law can be understood without the full solution. At depths well beyond $L$ the strip enters through the single quantity $p=\Delta L/\pi$, and the axial energy is $\Phi_0-Fz-p/z$. The product $pF$ is an energy squared, and no other energy can be formed from $p$ and $F$ except multiples of its root. The factor 2 arises because the two terms $Fz$ and $p/z$ are equal at the top, each being $\sqrt{pF}$.

Numerical maximization from a starting value $g=0.001$, doubling one quantity at a time, gave exponents of 0.5001 for $\Delta$, 0.4998 for $L$ and 0.4998 for $F$. The small departures have the signs required by the factor $1-g/6$: doubling $\Delta$ halves $g$, whereas doubling $L$ or $F$ doubles it.

### Where the law bends and where the saddle disappears

The response to the field follows from differentiating $\delta=Fz_*-u(0,z_*)$:

$$
\frac{d\delta}{dF}=z_*+\left(F-\frac{\partial u}{\partial z}\right)_*\frac{dz_*}{dF}=z_* .
$$

The bracket vanishes because the saddle is stationary. The gain per unit of extra force is thus the depth of the saddle. As the saddle moves towards the metal, the field loses its lever. The true depth is smaller than $z_0$, and both versions of $\delta$ start from zero at $F=0$, so the square-root law overestimates the lowering at every field up to $g=1$.

At $g=1$ the saddle reaches the metal and the full formula gives $\delta=\Delta$. The square-root law would give $4\Delta/\pi$, which is 27 % too large. For $g\geq1$ the axial energy falls from the metal onwards. The highest point on the axis is then the strip floor itself, and the lowering stays at $\Delta$.

## Part 2. Using the result in a real contact

The symbols carried over are the background barrier $\Phi_0$, the deficit $\Delta$, the strip width $L$, the inward force $F$ at the contact, and $p=\Delta L/\pi$. With $g=\pi FL/(4\Delta)<1$, the saddle lies on the strip axis at $z_*=\sqrt{p/F-L^2/4}$. Its lowering below $\Phi_0$ is

$$
\delta=\frac{2\Delta}{\pi}\left[\sqrt{g(1-g)}+\arcsin\sqrt g\right]
\simeq2\sqrt{pF}\quad(g\ll1),
$$

and its curvatures are $\pm K$ with $K=2z_*F^2/p$.

### From bias to force

In the depletion approximation the background energy obeys $U_0''=s$, with $s=q^2N/\varepsilon$, out to the depletion edge $z=W$, where its slope vanishes. Integrating twice from the metal gives

$$
U_0(z)=\Phi_0-Fz+\frac{Fz^2}{2W},\qquad F=sW .
$$

The total band bending is $B=U_0(0)-U_0(W)=FW/2$. Eliminating $W=F/s$ gives

$$
F=\sqrt{2sB},\qquad W=\frac{2B}{F}.
$$

At reverse bias $V_R$ the bending is $B=\Phi_0-\xi+qV_R$. Here $\xi=k_BT\ln(N_c/N)$ is the distance from the Fermi level up to the band edge in the neutral bulk, and $N_c$ is the effective density of states. This assumes fully ionized donors and a nondegenerate bulk. Because $F\propto B^{1/2}$, the lowering of a narrow strip grows as $B^{1/4}$.

### The 4H-SiC contact

The example takes $\Phi_0=1.60$ eV, $N=10^{16}$ cm$^{-3}$, $T=300$ K and a relative permittivity of 10.0 along the field, which is parallel to the crystal axis. The strip has $\Delta=0.50$ eV and $L=4.0$ nm.

The ratio $N/N_c=5.45\times10^{-4}$ gives $\xi=0.02585\times7.51=0.194$ eV. At zero bias $B=1.60-0.194=1.406$ eV. The donor density gives $s=1.81\times10^{-5}$ eV/nm², hence

$$
F=\sqrt{2\times1.81\times10^{-5}\times1.406}=0.00713\ \text{eV/nm}.
$$

This is a field of 0.0713 MV/cm, and $W=394$ nm. For the strip,

$$
g=\frac{\pi\times0.00713\times4.0}{4\times0.50}=0.0448 .
$$

The saddle depth is

$$
z_*=\sqrt{\frac{0.50\times4.0}{\pi\times0.00713}-\frac{4.0^2}{4}}
=\sqrt{89.3-4.0}=9.2\ \text{nm}.
$$

The square-root law gives

$$
\delta\simeq2\sqrt{\frac{0.50\times4.0\times0.00713}{\pi}}=0.135\ \text{eV},
$$

and the full formula gives 0.134 eV. The pass is at $1.60-0.134=1.466$ eV, far above the strip floor at 1.10 eV.

With everything but the bias held fixed:

| $V_R$ (V) | Field (MV/cm) | $g$ | $z_*$ (nm) | Root law (eV) | Full (eV) |
|---|---|---|---|---|---|
| 0 | 0.071 | 0.045 | 9.2 | 0.135 | 0.134 |
| 10 | 0.203 | 0.128 | 5.2 | 0.227 | 0.223 |
| 100 | 0.606 | 0.381 | 2.6 | 0.393 | 0.366 |

From 0 to 100 V the bending rises 72-fold. Its fourth root is 2.91, which is the growth of the root law. The full lowering grows by 2.74. At 100 V the root law is 7 % above the full result, so the full formula should be used there.

The Boltzmann factor $\exp(\delta/k_BT)$ is 177 at zero bias and $1.4\times10^6$ at 100 V. It compares the thermal weight at the pass with that at the background barrier, both without image force. It is not a ratio of currents, which also depends on tunnelling and on the areas through which electrons pass.

Without the image force, the height of the saddle inside the semiconductor sets the classical escape energy, and in the example its lowering grows from 0.134 eV at zero bias to 0.366 eV at 100 V. What remains is to add the image force, to estimate the electrostatic, charge, quantum and temperature corrections, and to compare the model with real diodes and invert the law for the strip strength.
